# Time step and phaseless constraint for sampled photons with dipole self-energy: test program

```python
"""Auxiliary-field Monte Carlo for a two-site molecule in a cavity.

Result under test: walkers made of a determinant and a photon displacement q
sample the Trotter operator of
  H = -t sum_s (c1s^+ c2s + h.c.) + U sum_i n_iu n_id + p^2/2 + (omega q - g M)^2/2
without bias when unconstrained; the phaseless rule adds a separate bias.
M = n1 - n2, dipole D = a M/2, g = lambda a/2, two electrons of opposite spin.
Internal units: eV, angstrom, hbar = 1; q in eV^(-1/2), time step tau in 1/eV.
'charge' fields are imaginary and couple to M; 'spin' fields are real and
couple to the staggered spin S, using M^2 = 4 - S^2 for this electron number.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import expm, eigh
from scipy.optimize import minimize
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
T_HOP, U_REP, OMEGA, DIST = 1.0, 3.0, 1.0, 2.0

# two-electron basis: (site of up electron, site of down electron)
SX, ID2 = np.array([[0.0, 1.0], [1.0, 0.0]]), np.eye(2)
HOP = -T_HOP * (np.kron(SX, ID2) + np.kron(ID2, SX))
M_DIAG = np.array([2.0, 0.0, 0.0, -2.0])
DOUBLE = np.array([1.0, 0.0, 0.0, 1.0])


def make_model(field, bilinear=True):
    """field = vacuum field amplitude lambda*sqrt(omega/2) in V/angstrom."""
    lam = field * np.sqrt(2 / OMEGA)
    g = lam * DIST / 2
    v = U_REP / 4 + g**2 / 2
    bond = T_HOP / (2 * v)
    assert bond < 1
    pol = np.sqrt(1 - bond**2)
    big, small = np.sqrt((1 + pol) / 2), np.sqrt((1 - pol) / 2)
    return SimpleNamespace(
        lam=lam, g=g, g_bil=g if bilinear else 0.0, v=v,
        strengths=np.array([np.sqrt(U_REP / 2), g]),
        tu=np.array([big, small]), td=np.array([small, big]),
        diag=U_REP * DOUBLE + 0.5 * g**2 * M_DIAG**2)


# ---------- deterministic references ----------
def fock_energy(par, n_fock=40):
    b = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
    q = (b + b.T) / np.sqrt(2 * OMEGA)
    h = np.kron(HOP + np.diag(par.diag), np.eye(n_fock))
    h += np.kron(np.eye(4), OMEGA * np.diag(np.arange(n_fock) + 0.5))
    h -= OMEGA * par.g_bil * np.kron(np.diag(M_DIAG), q)
    return eigh(h, eigvals_only=True)[0]


GRID = np.linspace(-7, 7, 101)
CHI = np.exp(-OMEGA * GRID**2 / 2)


def trotter_matrix(par, tau):
    dq = GRID[1] - GRID[0]
    kernel = np.exp(-(GRID[:, None] - GRID)**2 / (2 * tau))
    kernel *= dq / np.sqrt(2 * np.pi * tau)
    hop = np.kron(expm(-tau / 2 * HOP), np.eye(len(GRID)))
    w = 0.5 * OMEGA**2 * GRID**2 - OMEGA * par.g_bil * np.outer(M_DIAG, GRID)
    d = np.exp(-tau / 2 * w).ravel()
    mid = np.kron(np.diag(np.exp(-tau * par.diag)), kernel)
    return hop @ (d[:, None] * mid * d) @ hop


def mixed_energy(par, vec):
    t4 = np.kron(par.tu, par.td)
    trial = np.outer(t4, CHI)
    h_trial = np.outer((HOP + np.diag(par.diag)) @ t4, CHI) + OMEGA / 2 * trial
    h_trial -= OMEGA * par.g_bil * np.outer(M_DIAG, GRID) * trial
    return (h_trial.ravel() @ vec) / (trial.ravel() @ vec)


def trotter_energies(par, tau):
    val, vec = eigh(trotter_matrix(par, tau))
    return -np.log(val[-1]) / tau, mixed_energy(par, vec[:, -1])


# ---------- random walk ----------
def site_scale(orb, s):
    e = np.exp(s)
    return np.stack((orb[0] * e, orb[1] / e))


def site_moments(par, up, dn):
    """Mixed estimates of n1-n2 for each spin."""
    ru = (par.tu[0] * up[0] - par.tu[1] * up[1]) / (par.tu @ up)
    rd = (par.td[0] * dn[0] - par.td[1] * dn[1]) / (par.td @ dn)
    return ru, rd


def overlap(par, up, dn, q):
    return (par.tu @ up) * (par.td @ dn) * np.exp(-OMEGA * q**2 / 2)


def local_energy(par, up, dn, q):
    ru, rd = site_moments(par, up, dn)
    hop = (par.tu[::-1] @ up) / (par.tu @ up) + (par.td[::-1] @ dn) / (par.td @ dn)
    return (-T_HOP * hop + par.v * (2 + 2 * ru * rd)
            - OMEGA * par.g_bil * q * (ru + rd) + OMEGA / 2)


def apply_fields(par, up, dn, x, shift, tau, kind):
    """Coulomb and self-energy fields x, displaced by shift; returns weight."""
    pref = 1j if kind == "charge" else 1.0
    amp = pref * np.sqrt(tau) * (par.strengths @ (x - shift))
    weight = np.exp(np.sum(x * shift - shift**2 / 2, axis=0))
    if kind == "spin":
        weight = weight * np.exp(-2 * tau * np.sum(par.strengths**2))
    return (site_scale(up, amp),
            site_scale(dn, amp if kind == "charge" else -amp), weight)


def walk_step(par, up, dn, q, ov, tau, kind, guided, rng):
    c, s = np.cosh(tau * T_HOP / 2), np.sinh(tau * T_HOP / 2)
    half = 0.5 * tau * OMEGA * par.g_bil
    up = site_scale(c * up + s * up[::-1], half * q)
    dn = site_scale(c * dn + s * dn[::-1], half * q)
    x = rng.standard_normal((2, q.size))
    if guided:
        ru, rd = site_moments(par, up, dn)
        mean = 1j * (ru + rd) if kind == "charge" else ru - rd
        shift = -np.sqrt(tau) * par.strengths[:, None] * mean
        shift = shift / np.maximum(1.0, np.abs(shift))  # any shift is exact without the constraint; with it, the bias can depend on the shift
        drift = -OMEGA * q
    else:
        shift, drift = np.zeros((2, 1)), np.zeros_like(q)
    up, dn, weight = apply_fields(par, up, dn, x, shift, tau, kind)
    eta = rng.standard_normal(q.size)
    q_new = q + np.sqrt(tau) * eta + tau * drift
    weight = weight * np.exp(-np.sqrt(tau) * drift * eta - tau * drift**2 / 2
                             - tau * OMEGA**2 * (q**2 + q_new**2) / 4)
    up, dn = site_scale(up, half * q_new), site_scale(dn, half * q_new)
    up, dn = c * up + s * up[::-1], c * dn + s * dn[::-1]
    ov_new = overlap(par, up, dn, q_new)
    ratio = ov_new / ov
    return up, dn, q_new, ov_new, ratio, ratio * weight


def stationary_run(par, tau, kind, seed, length=150.0, n=2000):
    """Phaseless walk; returns energy, error, rms and largest phase per step."""
    rng = np.random.default_rng(seed)
    dtype = complex if kind == "charge" else float
    up = np.full((2, n), np.sqrt(0.5), dtype=dtype)
    dn = up.copy()
    q = rng.standard_normal(n) / np.sqrt(2 * OMEGA)
    ov, w = overlap(par, up, dn, q), np.ones(n)
    n_eq, n_all = round(12 / tau), round((12 + length) / tau)
    comb, meas = max(1, round(0.5 / tau)), max(1, round(0.1 / tau))
    series, phase_sq, phase_max = [], [], 0.0
    for k in range(1, n_all + 1):
        up, dn, q, ov, ratio, imp = walk_step(par, up, dn, q, ov, tau, kind, True, rng)
        theta = np.angle(ratio)
        w = w * np.abs(imp) * np.maximum(0.0, np.cos(theta))
        phase_max = max(phase_max, np.max(np.abs(theta)))
        if k > n_eq and k % meas == 0:
            series.append(np.sum(w * local_energy(par, up, dn, q).real) / np.sum(w))
            phase_sq.append(np.mean(theta**2))
        if k % comb == 0:
            cum = np.cumsum(w) / np.sum(w)
            pick = np.searchsorted(cum, (np.arange(n) + rng.random()) / n)
            pick = np.minimum(pick, n - 1)
            up, dn, q = up[:, pick], dn[:, pick], q[pick]
            up = up / np.sqrt(np.sum(np.abs(up)**2, axis=0))
            dn = dn / np.sqrt(np.sum(np.abs(dn)**2, axis=0))
            ov, w = overlap(par, up, dn, q), np.ones(n)
    blocks = np.array([np.mean(s) for s in np.array_split(np.array(series), 30)])
    return (np.mean(series), np.std(blocks, ddof=1) / np.sqrt(30),
            np.sqrt(np.mean(phase_sq)), phase_max)


def transient_run(par, tau, n_steps, constrain, seed, n=100000, groups=20):
    """Finite projection from an unpolarized determinant times photon vacuum."""
    rng = np.random.default_rng(seed)
    up = np.full((2, n), np.sqrt(0.5), dtype=complex)
    dn = up.copy()
    q = rng.standard_normal(n) / np.sqrt(OMEGA)
    ov = overlap(par, up, dn, q)
    w = ov.copy()
    for _ in range(n_steps):
        up, dn, q, ov, ratio, imp = walk_step(par, up, dn, q, ov, tau,
                                              "charge", constrain, rng)
        if constrain:
            imp = np.abs(imp) * np.maximum(0.0, np.cos(np.angle(ratio)))
        w = w * imp
    num = (w * local_energy(par, up, dn, q)).reshape(groups, -1).sum(axis=1)
    den = w.reshape(groups, -1).sum(axis=1)
    return (num.sum() / den.sum()).real, np.std((num / den).real, ddof=1) / np.sqrt(groups)


model = make_model(0.4)
weak = make_model(0.2)
no_bil = make_model(0.4, bilinear=False)

# field identities, by quadrature through the routine used by the walkers
nodes, wts = np.polynomial.hermite_e.hermegauss(30)
wts = wts / np.sqrt(2 * np.pi)
xx = np.array([a.ravel() for a in np.meshgrid(nodes, nodes)])
ww = np.outer(wts, wts).ravel()
phi_u, phi_d = np.array([0.8, 0.3 + 0.4j]), np.array([0.5 - 0.2j, 0.9])
for kind in ("charge", "spin"):
    shift = np.array([[0.2 - 0.3j], [-0.1 + 0.25j]])
    uu, dd, fac = apply_fields(model, np.repeat(phi_u[:, None], ww.size, 1),
                               np.repeat(phi_d[:, None], ww.size, 1), xx, shift, 0.1, kind)
    got = np.einsum("k,ik,jk->ij", ww * fac, uu, dd).ravel()
    want = np.exp(-0.1 * model.diag) * np.kron(phi_u, phi_d)
    assert np.max(np.abs(got - want)) < 1e-9

# leading phase of the overlap for a generic walker
tiny, x_one = 1e-8, np.array([[0.7], [-1.1]])
u1, d1 = phi_u[:, None], phi_d[:, None]
m_bar = sum(site_moments(model, u1, d1))
sh = -1j * np.sqrt(tiny) * model.strengths[:, None] * m_bar
u2, d2, _ = apply_fields(model, u1, d1, x_one, sh, tiny, "charge")
q_zero = np.zeros(1)
turn = np.angle(overlap(model, u2, d2, q_zero) / overlap(model, u1, d1, q_zero))
assert abs(turn[0] / np.sqrt(tiny) - (model.strengths @ x_one * m_bar.real)[0]) < 1e-3


# mean-field trial: closed orbital formula against numerical minimization
def product_energy(angles):
    t4 = np.kron([np.cos(angles[0]), np.sin(angles[0])],
                 [np.cos(angles[1]), np.sin(angles[1])])
    return (t4 @ (HOP + np.diag(model.diag)) @ t4
            - 0.5 * model.g**2 * (t4**2 @ M_DIAG)**2 + OMEGA / 2)


t4 = np.kron(model.tu, model.td)
e_trial = t4 @ (HOP + np.diag(model.diag)) @ t4 + OMEGA / 2
assert abs(minimize(product_energy, [0.3, 1.2]).fun - e_trial) < 1e-6

# exact energies and deterministic time-step error
e_exact, e_weak = fock_energy(model), fock_energy(weak)
e_bare, e_nobil = fock_energy(make_model(0.0)), fock_energy(no_bil)
u_eff = U_REP + 2 * model.g**2
assert abs(e_nobil - (u_eff / 2 - np.sqrt(u_eff**2 / 4 + 4 * T_HOP**2) + OMEGA / 2)) < 1e-9
taus = [0.2, 0.1, 0.05, 0.025]
det = {tau: trotter_energies(model, tau) for tau in taus}
ratios = []
for j in (0, 1):
    ratios.append((det[0.05][j] - e_exact) / (det[0.025][j] - e_exact))
    assert abs(ratios[j] - 4) < 0.3
    assert abs((4 * det[0.025][j] - det[0.05][j]) / 3 - e_exact) < 5e-5

# finite projection time: free and constrained walks from the same start
vec = np.kron(np.full(4, 0.5), CHI)
step_matrix = trotter_matrix(model, 0.1)
for _ in range(20):
    vec = step_matrix @ vec
e_short = mixed_energy(model, vec)
free = transient_run(model, 0.1, 20, False, 11)
tied = transient_run(model, 0.1, 20, True, 12)
assert abs(free[0] - e_short) < 4 * free[1]

# stationary walks; 1 meV allows for the finite population
POP = 1e-3
spin = stationary_run(model, 0.1, "spin", 21)
assert spin[3] == 0.0
assert abs(spin[0] - det[0.1][1]) < 4 * spin[1] + POP
plain = stationary_run(no_bil, 0.1, "charge", 22)
plain_det = trotter_energies(no_bil, 0.1)[1]
assert plain[3] < 1e-8
assert abs(plain[0] - plain_det) < 4 * plain[1] + POP
phaseless = {tau: stationary_run(model, tau, "charge", 30 + i)
             for i, tau in enumerate(taus[:3])}
for tau in taus[:3]:
    assert abs(phaseless[tau][0] - det[tau][1]) < e_trial - e_exact
weak_run = stationary_run(weak, 0.1, "charge", 40)
weak_det = trotter_energies(weak, 0.1)[1]

print(f"hopping t = {T_HOP:.1f} eV, repulsion U = {U_REP:.1f} eV")
print(f"photon energy = {OMEGA:.1f} eV, site distance = {DIST:.1f} angstrom")
print(f"vacuum field amplitude = {model.lam * np.sqrt(OMEGA / 2):.2f} V/angstrom")
print(f"lambda = {model.lam:.4f} eV^0.5/(e angstrom)")
print(f"lambda = {model.lam * BOHR / np.sqrt(HARTREE):.4f} atomic units")
print(f"g = {model.g:.4f} eV^0.5")
print(f"self-energy of a doubly occupied site = {2 * model.g**2:.4f} eV")
print(f"field strengths Coulomb, self-energy = {model.strengths[0]:.4f}, "
      f"{model.strengths[1]:.4f} eV^0.5")
print(f"trial orbital amplitudes = {model.tu[0]:.4f}, {model.tu[1]:.4f}")
print(f"exact energy without coupling = {e_bare:.5f} eV")
print(f"exact energy, self-energy only = {e_nobil:.5f} eV")
print(f"exact energy, full coupling = {e_exact:.5f} eV")
print(f"trial energy, full coupling = {e_trial:.5f} eV")
print("Deterministic time-step error (growth, mixed):")
for tau in taus:
    print(f"  tau {tau:.3f} /eV: {1e3 * (det[tau][0] - e_exact):.3f}, "
          f"{1e3 * (det[tau][1] - e_exact):.3f} meV")
print(f"error ratio on halving 0.05 /eV = {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"tau 0.1 /eV = {0.1 * HARTREE:.3f} /hartree")
print("Projection time 2 /eV, tau 0.1 /eV, 100000 walkers:")
print(f"  grid energy = {e_short:.5f} eV")
print(f"  free walk = {free[0]:.5f} +- {free[1]:.5f} eV")
print(f"  phaseless walk = {tied[0]:.5f} +- {tied[1]:.5f} eV")
print("Stationary walks, 2000 walkers, sampled time 150 /eV:")
print(f"  real spin fields, tau 0.1 /eV = {spin[0]:.5f} +- {spin[1]:.5f} eV")
print(f"  grid value for it = {det[0.1][1]:.5f} eV")
print(f"  no bilinear term, tau 0.1 /eV = {plain[0]:.5f} +- {plain[1]:.5f} eV")
print(f"  grid value for it = {plain_det:.5f} eV")
print(f"  its largest phase per step = {plain[3]:.1e} rad")
print("Phaseless charge fields, full coupling:")
for tau in taus[:3]:
    r = phaseless[tau]
    print(f"  tau {tau:.2f} /eV: energy {r[0]:.5f} +- {r[1]:.5f} eV")
    print(f"    grid {det[tau][1]:.5f} eV, constraint bias "
          f"{1e3 * (r[0] - det[tau][1]):.2f} +- {1e3 * r[1]:.2f} meV")
    print(f"    total error {1e3 * (r[0] - e_exact):.2f} meV, rms phase {r[2]:.4f} rad")
print("Phaseless charge fields, 0.2 V/angstrom, tau 0.1 /eV:")
print(f"  exact energy = {e_weak:.5f} eV, grid = {weak_det:.5f} eV")
print(f"  constraint bias = {1e3 * (weak_run[0] - weak_det):.2f} +- "
      f"{1e3 * weak_run[1]:.2f} meV, rms phase {weak_run[2]:.4f} rad")
print("PASS")
```

Output:

```
hopping t = 1.0 eV, repulsion U = 3.0 eV
photon energy = 1.0 eV, site distance = 2.0 angstrom
vacuum field amplitude = 0.40 V/angstrom
lambda = 0.5657 eV^0.5/(e angstrom)
lambda = 0.0574 atomic units
g = 0.5657 eV^0.5
self-energy of a doubly occupied site = 0.6400 eV
field strengths Coulomb, self-energy = 1.2247, 0.5657 eV^0.5
trial orbital amplitudes = 0.9580, 0.2868
exact energy without coupling = -0.50000 eV
exact energy, self-energy only = -0.38414 eV
exact energy, full coupling = -0.40433 eV
trial energy, full coupling = -0.04945 eV
Deterministic time-step error (growth, mixed):
  tau 0.200 /eV: -31.864, 9.986 meV
  tau 0.100 /eV: -8.124, 2.558 meV
  tau 0.050 /eV: -2.041, 0.644 meV
  tau 0.025 /eV: -0.511, 0.161 meV
error ratio on halving 0.05 /eV = 3.995, 3.994
tau 0.1 /eV = 2.721 /hartree
Projection time 2 /eV, tau 0.1 /eV, 100000 walkers:
  grid energy = -0.40175 eV
  free walk = -0.40327 +- 0.00138 eV
  phaseless walk = -0.40302 +- 0.00130 eV
Stationary walks, 2000 walkers, sampled time 150 /eV:
  real spin fields, tau 0.1 /eV = -0.40403 +- 0.00509 eV
  grid value for it = -0.40177 eV
  no bilinear term, tau 0.1 /eV = -0.38166 +- 0.00034 eV
  grid value for it = -0.38210 eV
  its largest phase per step = 5.7e-12 rad
Phaseless charge fields, full coupling:
  tau 0.20 /eV: energy -0.39819 +- 0.00028 eV
    grid -0.39434 eV, constraint bias -3.85 +- 0.28 meV
    total error 6.14 meV, rms phase 0.1646 rad
  tau 0.10 /eV: energy -0.40355 +- 0.00035 eV
    grid -0.40177 eV, constraint bias -1.78 +- 0.35 meV
    total error 0.78 meV, rms phase 0.1220 rad
  tau 0.05 /eV: energy -0.40399 +- 0.00021 eV
    grid -0.40368 eV, constraint bias -0.31 +- 0.21 meV
    total error 0.34 meV, rms phase 0.0883 rad
Phaseless charge fields, 0.2 V/angstrom, tau 0.1 /eV:
  exact energy = -0.47483 eV, grid = -0.47260 eV
  constraint bias = 4.85 +- 0.42 meV, rms phase 0.0760 rad
PASS
```
